# BAOAB sampling of a harmonic oscillator: exact positions, cold momenta: a numerical check

```python
"""BAOAB Langevin splitting for a harmonic oscillator.

Result under test, for the stationary state read at the end of a full step:
    <q^2> = kT/(m w^2)                 (exact)
    <p^2> = m kT (1 - (w h)^2/4)       (too small)
    <q p> = 0,  for 0 < w h < 2 and any friction rate > 0.
q position, p momentum, m mass, w angular frequency, h time step,
kT thermal energy. B = kick by the force, A = drift, O = exact
Ornstein-Uhlenbeck update of the momentum.
Reduced units: q in sqrt(kT/(m w^2)), p in sqrt(m kT), time in 1/w.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_discrete_lyapunov


def substeps(order, stiffness, masses, friction, step, kT=1.0):
    """List of (linear map, noise covariance), one for each letter."""
    size = len(masses)
    one, zero = np.eye(size), np.zeros((size, size))
    parts = []
    for letter in order:
        t = step / order.count(letter)
        noise = np.zeros((2 * size, 2 * size))
        if letter == "A":
            matrix = np.block([[one, t * np.diag(1 / masses)], [zero, one]])
        elif letter == "B":
            matrix = np.block([[one, zero], [-t * stiffness, one]])
        else:
            keep = np.exp(-friction * t)
            matrix = np.block([[one, zero], [zero, np.diag(keep)]])
            noise[size:, size:] = np.diag((1 - keep**2) * masses * kT)
        parts.append((matrix, noise))
    return parts


def one_step(parts):
    size = parts[0][0].shape[0]
    total, noise = np.eye(size), np.zeros((size, size))
    for matrix, extra in parts:
        total = matrix @ total
        noise = matrix @ noise @ matrix.T + extra
    return total, noise


def stationary(parts):
    total, noise = one_step(parts)
    assert max(abs(np.linalg.eigvals(total))) < 1
    return solve_discrete_lyapunov(total, noise, method="direct")


def oscillator(order, tau, damping):
    """Single oscillator in reduced units; tau = w h, damping = friction/w."""
    return substeps(order, np.eye(1), np.ones(1), np.array([damping]), tau)


# Stationary covariance from the Lyapunov equation against the formulas
worst = 0.0
for tau in (0.1, 0.7, 1.3, 1.9):
    for damping in (0.02, 0.5, 5.0):
        factor = 1 - tau**2 / 4
        found = stationary(oscillator("BAOAB", tau, damping))
        worst = max(worst, np.abs(found - np.diag([1, factor])).max())
        other = stationary(oscillator("OBABO", tau, damping))
        assert np.allclose(other, np.diag([1 / factor, 1]), atol=1e-8)
assert worst < 1e-9

# Trace, determinant and the stability limit w h = 2
for damping in (0.05, 1.0):
    for tau in (0.3, 1.99, 2.01):
        matrix, _ = one_step(oscillator("BAOAB", tau, damping))
        keep = np.exp(-damping * tau)
        assert np.isclose(np.linalg.det(matrix), keep)
        assert np.isclose(np.trace(matrix), (1 + keep) * (1 - tau**2 / 2))
        radius = max(abs(np.linalg.eigvals(matrix)))
        assert (radius < 1) == (tau < 2)

# Chain of unequal atoms between walls, thermostat on the two end atoms only
chain_masses = np.array([1.0, 1.3, 0.8, 1.1, 0.9, 1.2])
chain_K = 2 * np.eye(6) - np.eye(6, k=1) - np.eye(6, k=-1)
chain_friction = np.array([0.5, 0, 0, 0, 0, 0.5])
chain_h, chain_kT = 0.6, 0.7
chain = stationary(substeps("BAOAB", chain_K, chain_masses,
                            chain_friction, chain_h, chain_kT))
chain_q = chain_kT * np.linalg.inv(chain_K)
chain_p = chain_kT * (np.diag(chain_masses) - chain_h**2 * chain_K / 4)
chain_error = max(np.abs(chain[:6, :6] - chain_q).max(),
                  np.abs(chain[6:, 6:] - chain_p).max(),
                  np.abs(chain[:6, 6:]).max())
assert chain_error < 1e-8


def grid_density(cubic, tau, decay, points, steps=1000, half_width=10.0):
    """Propagate the phase-space density through BAOAB on a Fourier grid.

    Well in units of kT: u^2/2 (1 - b u + 7/12 b^2 u^2), with b = cubic.
    Returns Boltzmann variance of u, BAOAB variances of u and of momentum.
    """
    b = cubic
    x = (np.arange(points) - points // 2) * 2 * half_width / points
    dx = x[1] - x[0]
    wave = 2 * np.pi * np.fft.rfftfreq(points, dx)
    well = x**2 / 2 * (1 - b * x + 7 / 12 * b**2 * x**2)
    slope = x - 1.5 * b * x**2 + 7 / 6 * b**2 * x**3
    drift = np.exp(-0.5j * tau * wave[:, None] * x[None, :])
    half_kick = np.exp(0.5j * tau * slope[:, None] * wave[None, :])
    full_kick = half_kick**2
    keep = np.exp(-decay)
    spread = 1 - keep**2
    bath = np.exp(-(x[None, :] - keep * x[:, None])**2 / (2 * spread))
    bath *= dx / np.sqrt(2 * np.pi * spread)

    def move(rho):
        return np.fft.irfft(np.fft.rfft(rho, axis=0) * drift, points, axis=0)

    def kick(rho, phase):
        return np.fft.irfft(np.fft.rfft(rho, axis=1) * phase, points, axis=1)

    def variance(weights):
        weights = weights / weights.sum()
        return weights @ x**2 - (weights @ x)**2

    rho = np.exp(-well[:, None] - x[None, :]**2 / 2)
    rho /= rho.sum()
    rho = kick(rho, half_kick)
    for count in range(steps):
        rho = move(move(rho) @ bath)
        rho = kick(rho, half_kick if count == steps - 1 else full_kick)
    return (variance(np.exp(-well)), variance(rho.sum(axis=1)),
            variance(rho.sum(axis=0)))


# Worked example: one oscillator with the mass of a silicon atom and the top
# lattice frequency, at an annealing temperature; rough typical values.
# An atom in the lattice moves further, because softer modes add.
mass_u, freq_THz, temperature, damping_ps = 28.09, 15.0, 1300.0, 0.1
steps_fs = (1.0, 2.0, 4.0)
depth_eV, ion_keV = 5.0, 1.0
mass = mass_u * const.atomic_mass
omega = 2 * np.pi * freq_THz * 1e12
kT = const.k * temperature
spring = mass * omega**2
rms_pm = np.sqrt(kT / spring) * 1e12
damping = 1 / (damping_ps * 1e-12 * omega)

print("INPUTS (rough typical values for silicon)")
print(f"atomic mass = {mass_u:.2f} u")
print(f"top lattice frequency = {freq_THz:.1f} THz")
print(f"bath temperature = {temperature:.0f} K")
print(f"damping time 1/friction = {damping_ps:.2f} ps")
print("DERIVED")
print(f"angular frequency = {omega * 1e-12:.3f} rad/ps")
print(f"thermal energy kT = {kT / const.e:.5f} eV")
print(f"spring constant = {spring / const.e * 1e-18:.1f} eV/nm^2")
print(f"exact rms displacement, top-frequency oscillator only = {rms_pm:.4f} pm")
print(f"stability limit of time step = {2e15 / omega:.3f} fs")

print("BAOAB, THIS ONE OSCILLATOR, END OF STEP (from Lyapunov equation)")
for step_fs in steps_fs:
    tau = omega * step_fs * 1e-15
    cov = stationary(oscillator("BAOAB", tau, damping))
    kinetic_T = temperature * cov[1, 1]
    assert np.isclose(kinetic_T, temperature * (1 - tau**2 / 4), atol=1e-6)
    print(f"h = {step_fs:.0f} fs: omega h = {tau:.5f}, "
          f"rms displacement = {rms_pm * np.sqrt(cov[0, 0]):.4f} pm")
    print(f"   momentum factor = {cov[1, 1]:.6f}, kinetic temperature = "
          f"{kinetic_T:.2f} K, deficit = {temperature - kinetic_T:.2f} K")

# From here on tau, cov and kinetic_T belong to the longest step
deficit = 1 - cov[1, 1]
raised = temperature**2 / kinetic_T
raised_parts = substeps("BAOAB", np.eye(1), np.ones(1), np.array([damping]),
                        tau, raised / temperature)
raised_cov = stationary(raised_parts)
assert np.isclose(raised_cov[1, 1], 1)
print(f"h = {steps_fs[-1]:.0f} fs, bath raised until kinetic reading is "
      f"right: position temperature = {temperature * raised_cov[0, 0]:.2f} K")
obabo = stationary(oscillator("OBABO", tau, damping))
print(f"OBABO, same step: position factor = {obabo[0, 0]:.6f}, "
      f"momentum factor = {obabo[1, 1]:.6f}")

print(f"INSIDE ONE STEP, h = {steps_fs[-1]:.0f} fs (reduced units)")
print(f"start:   <qq> = {cov[0, 0]:.6f}, <pp> = {cov[1, 1]:.6f}, "
      f"<qp> = {cov[0, 1] + 0.0:+.6f}")
running = cov.copy()
stages = []
for letter, (matrix, noise) in zip("BAOAB", oscillator("BAOAB", tau, damping)):
    running = matrix @ running @ matrix.T + noise
    stages.append(running)
    print(f"after {letter}: <qq> = {running[0, 0]:.6f}, "
          f"<pp> = {running[1, 1]:.6f}, <qp> = {running[0, 1]:+.6f}")
x_factor = 1 - tau**2 / 4
expected = [(1, 1, -tau / 2), (x_factor, 1, 0), (x_factor, 1, 0),
            (1, 1, tau / 2), (1, x_factor, 0)]
for stage, (qq, pp, qp) in zip(stages, expected):
    assert np.allclose(stage, [[qq, qp], [qp, pp]], atol=1e-9)

# Second road: full density on a grid, harmonic well
decay = damping * tau
_, grid_q, grid_p = grid_density(0.0, tau, decay, 128)
assert abs(grid_q - 1) < 1e-7 and abs(grid_p - x_factor) < 1e-7
print("CHECKS")
print(f"largest Lyapunov error, 12 cases = {worst:.1e} (reduced units)")
print(f"largest error, 6-atom chain = {chain_error:.1e} (reduced units)")
print(f"density grid: position factor = {grid_q:.6f}, "
      f"momentum factor = {grid_p:.6f}")

# Neglected effects, sized for the same numbers
ratio = const.hbar * omega / kT
levels = np.arange(400) + 0.5
weights = np.exp(-ratio * levels)
quantum = ratio * (weights @ levels) / weights.sum()
assert np.isclose(quantum, ratio / 2 / np.tanh(ratio / 2))

cubic = np.sqrt(kT / (2 * depth_eV * const.e))
true_q, sampled_q, sampled_p = grid_density(cubic, tau, decay, 160)
coarse_true, coarse_q, _ = grid_density(cubic, tau, decay, 128)
bias = sampled_q / true_q - 1
shift = abs(coarse_q / coarse_true - 1 - bias)
assert shift < 1e-6 and abs(bias) > 10 * shift
assert abs(bias) < deficit

debye = quad(lambda s: 3 * s**4, 0, 1)[0]
speed = np.sqrt(2 * ion_keV * 1e3 * const.e / mass)
print("NEGLECTED EFFECTS")
print(f"hbar omega / kT = {ratio:.4f}")
print(f"quantum / classical position variance = {quantum:.5f}")
print(f"Morse well cut at fourth order: depth (rough) = {depth_eV:.1f} eV, "
      f"anharmonicity b = {cubic:.4f}")
print(f"anharmonic / harmonic true position variance = {true_q:.5f}")
print(f"BAOAB relative bias of that variance = {bias:.3e}")
print(f"shift of that bias, 128 to 160 grid points = {shift:.1e}")
print(f"momentum factor in anharmonic well = {sampled_p:.6f}")
print(f"Debye band: mean omega^2 / top omega^2 = {debye:.3f}")
print(f"Debye band: kinetic temperature deficit = "
      f"{debye * deficit * temperature:.2f} K")
print(f"path of {ion_keV:.0f} keV Si atom in {steps_fs[-1]:.0f} fs = "
      f"{speed * steps_fs[-1] * 1e-6:.4f} nm")
print(f"time step for a path of 0.01 nm = {1e-11 / speed * 1e15:.4f} fs")
print("all assertions hold")
```

It prints:

```
INPUTS (rough typical values for silicon)
atomic mass = 28.09 u
top lattice frequency = 15.0 THz
bath temperature = 1300 K
damping time 1/friction = 0.10 ps
DERIVED
angular frequency = 94.248 rad/ps
thermal energy kT = 0.11203 eV
spring constant = 2586.0 eV/nm^2
exact rms displacement, top-frequency oscillator only = 6.5818 pm
stability limit of time step = 21.221 fs
BAOAB, THIS ONE OSCILLATOR, END OF STEP (from Lyapunov equation)
h = 1 fs: omega h = 0.09425, rms displacement = 6.5818 pm
   momentum factor = 0.997779, kinetic temperature = 1297.11 K, deficit = 2.89 K
h = 2 fs: omega h = 0.18850, rms displacement = 6.5818 pm
   momentum factor = 0.991117, kinetic temperature = 1288.45 K, deficit = 11.55 K
h = 4 fs: omega h = 0.37699, rms displacement = 6.5818 pm
   momentum factor = 0.964469, kinetic temperature = 1253.81 K, deficit = 46.19 K
h = 4 fs, bath raised until kinetic reading is right: position temperature = 1347.89 K
OBABO, same step: position factor = 1.036840, momentum factor = 1.000000
INSIDE ONE STEP, h = 4 fs (reduced units)
start:   <qq> = 1.000000, <pp> = 0.964469, <qp> = -0.000000
after B: <qq> = 1.000000, <pp> = 1.000000, <qp> = -0.188496
after A: <qq> = 0.964469, <pp> = 1.000000, <qp> = +0.000000
after O: <qq> = 0.964469, <pp> = 1.000000, <qp> = +0.000000
after A: <qq> = 1.000000, <pp> = 1.000000, <qp> = +0.188496
after B: <qq> = 1.000000, <pp> = 0.964469, <qp> = +0.000000
CHECKS
largest Lyapunov error, 12 cases = 2.7e-14 (reduced units)
largest error, 6-atom chain = 5.8e-15 (reduced units)
density grid: position factor = 1.000000, momentum factor = 0.964469
NEGLECTED EFFECTS
hbar omega / kT = 0.5538
quantum / classical position variance = 1.02542
Morse well cut at fourth order: depth (rough) = 5.0 eV, anharmonicity b = 0.1058
anharmonic / harmonic true position variance = 1.05925
BAOAB relative bias of that variance = -1.123e-03
shift of that bias, 128 to 160 grid points = 2.2e-13
momentum factor in anharmonic well = 0.964748
Debye band: mean omega^2 / top omega^2 = 0.600
Debye band: kinetic temperature deficit = 27.71 K
path of 1 keV Si atom in 4 fs = 0.3315 nm
time step for a path of 0.01 nm = 0.1207 fs
all assertions hold
```
